# The double excitation missing from adiabatic linear-response TDDFT: a Hubbard dimer

When a carbon atom is missing from 4H-SiC, four silicon dangling bonds face the vacancy. Suppose that two of them form a stretched bond: two electrons fill a bonding level in the gap, and an antibonding level above it is empty. Linear-response TDDFT can start from this closed-shell singlet. If that calculation returns one singlet excitation of the pair, is there only one? Two sites and two electrons suffice to answer.

## The counter-example

**Exact singlets.** Let

\[
H=-t\sum_\sigma(c^\dagger_{1\sigma}c_{2\sigma}+\text{h.c.})+U\sum_i n_{i\uparrow}n_{i\downarrow}+\frac v2 D,\qquad D=n_1-n_2 ,
\]

with \(t,U>0\) and \(\hbar=1\). The singlets are the covalent state \(|C\rangle\), with one electron on each site, and the ionic states \(|I_\pm\rangle=(|20\rangle\pm|02\rangle)/\sqrt2\). Each of the two terms of \(|C\rangle=(c^\dagger_{1\uparrow}c^\dagger_{2\downarrow}+c^\dagger_{2\uparrow}c^\dagger_{1\downarrow})|{\rm vac}\rangle/\sqrt2\) hops to both \(|20\rangle\) and \(|02\rangle\), so the hopping takes \(|C\rangle\) to \(-2t|I_+\rangle\). Also \(D|C\rangle=0\) and \(D|I_\pm\rangle=2|I_\mp\rangle\). In the order \(C,I_+,I_-\),

\[
H=\begin{pmatrix}0&-2t&0\\-2t&U&v\\0&v&U\end{pmatrix}.
\]

There are three singlets, S0, S1 and S2, hence two singlet excitations. For \(v=0\) the upper block has energies \(U/2\pm c\), where \(c=\sqrt{U^2/4+4t^2}\), and \(I_-\) has energy \(U\). Measured from S0 at \(U/2-c\),

\[
\omega_1=\frac U2+c,\qquad \omega_2=2c .
\]

The triplet has energy zero, so it lies \(c-U/2\) above S0.

**Which state is doubly excited?** With orbitals \(g,u=(1\pm2)/\sqrt2\), expansion of the products gives

\[
|g^2\rangle=\frac{|I_+\rangle+|C\rangle}{\sqrt2},\quad
|u^2\rangle=\frac{|I_+\rangle-|C\rangle}{\sqrt2},\quad
|gu\rangle=|I_-\rangle .
\]

Thus S1 is the single excitation at \(v=0\). The configurations \(g^2\) and \(u^2\) have energies \(U/2\mp2t\) and coupling \(U/2\). The upper state of this two-level problem, S2, has \(u^2\) weight \(\frac12(1+2t/c)\). This tends to 1 for \(U\ll t\) and to \(\frac12\) for \(U\gg t\), so "doubly excited" is a sharp label only at weak to moderate \(U/t\).

**Exact density response.** Add a weak real perturbation \(\lambda(t)D\). Write the state as \(e^{-iE_0t}(|0\rangle+\sum_k b_k|k\rangle)\), with real \(D_k=\langle k|D|0\rangle\). To first order \(i\dot b_k=\omega_kb_k+\lambda D_k\).

This has the form \(i\dot x=\varepsilon x+F\) with real \(F\). Subtracting and adding its complex conjugate gives

\[
i(\dot x+\dot x^*)=\varepsilon(x-x^*),\qquad i(\dot x-\dot x^*)=\varepsilon(x+x^*)+2F .
\]

Differentiate the first equation, multiply by \(i\), and insert the second. For \(q=x+x^*\),

\[
\ddot q=-\varepsilon^2q-2\varepsilon F. \tag{1}
\]

Since \(\delta D=\sum_kD_k(b_k+b_k^*)\), at frequency \(\omega\)

\[
\chi(\omega)=\frac{\delta D}{\lambda}=\sum_{k=1,2}\frac{A_k}{\omega^2-\omega_k^2},\qquad A_k=2\omega_kD_k^2. \tag{2}
\]

At \(v=0\), \(D\) takes S0 into \(I_-\), which is orthogonal to S2. Therefore \(A_2=0\), and even the exact density response lacks S2. Its absence there is a matter of parity and does not convict the adiabatic approximation. The test needs \(v\ne0\), for which S2 can be bright.

**Kohn–Sham response.** The Kohn–Sham (KS) electrons keep the hopping \(t\) and feel a bias \(v_s\) that reproduces the exact \(D\). Their one-electron Hamiltonian is \((v_s/2)\sigma_z-t\sigma_x\), with levels \(\pm\omega_s/2\) and gap \(\omega_s=\sqrt{4t^2+v_s^2}\). Differentiating the lower level with respect to \(v_s/2\) gives \(\langle g|\sigma_z|g\rangle=-v_s/\omega_s\). Two electrons then give \(D=-2v_s/\omega_s\). Squaring and solving, with the sign kept,

\[
v_s=-\frac{2tD}{\sqrt{4-D^2}} .
\]

Because \(\sigma_z^2=1\), the transition element \(d=\langle u|\sigma_z|g\rangle\) obeys \(d^2=1-v_s^2/\omega_s^2=4t^2/\omega_s^2\).

Let the occupied orbital become \(g+xu\), apart from its phase. The perturbation felt by the KS electrons is \(\lambda+f\,\delta D\), where the kernel \(f\) contains the Hartree and exchange–correlation response. Then \(i\dot x=\omega_sx+d(\lambda+f\,\delta D)\), and the two spins give \(\delta D=2d(x+x^*)\). Multiplying equation (1) by \(2d\) yields

\[
(\omega^2-\omega_s^2)\,\delta D=A_s(\lambda+f\,\delta D),\qquad A_s=4\omega_sd^2=\frac{16t^2}{\omega_s}. \tag{3}
\]

A free oscillation has \(\lambda=0\). If \(f\) does not depend on frequency,

\[
\omega^2=\omega_s^2+A_sf .
\]

This is linear in \(\omega^2\): there is at most one positive root, whatever the value of \(f\).

**The exact static kernel.** The exact ground-state functional fixes the kernel \(f_0\) by requiring the exact static response. Setting \(\omega=0\) and \(\delta D=\chi(0)\lambda\) in (3),

\[
f_0=-\frac{\omega_s^2}{A_s}-\frac1{\chi(0)},\qquad
\omega_{\rm ad}^2=\omega_s^2+A_sf_0=\frac{A_s}{|\chi(0)|}. \tag{4}
\]

For \(v=0\) this can be evaluated in closed form. The weight of \(I_+\) in S0 is \(\frac12(1-U/2c)\), so \(D_1^2=2(1-U/2c)\). Hence

\[
A_1=\frac{4\omega_1(c-U/2)}{c}=\frac{4(c^2-U^2/4)}{c}=\frac{16t^2}{c}.
\]

With \(A_s=8t\) and \(|\chi(0)|=A_1/\omega_1^2\),

\[
\omega_{\rm ad}=\omega_1\sqrt{\frac{c}{2t}} .
\]

As \(U\to0\), \(c\to2t\) and the root joins S1 at \(2t\), while S2 goes to \(4t\). This identifies the missing state as the double excitation. For \(U\gg t\), the root grows as \(U^{3/2}/(2\sqrt t)\), while S1 and S2 both approach \(U\). Its energy then describes neither state, although the count is unchanged.

## Numbers

Take the round model values \(t=0.4\) eV and \(U=0.7\) eV. Without bias, \(c=\sqrt{0.35^2+0.8^2}=0.873\) eV, so

\[
\omega_1=0.35+0.873=1.223\ \text{eV},\qquad \omega_2=2(0.873)=1.746\ \text{eV}.
\]

The exact static kernel gives \(1.223\sqrt{0.873/0.8}=1.278\) eV.

A mean-field kernel moves the root without adding another. The energy \(U\sum_i(n_i/2)^2=U/2+UD^2/8\) has second derivative \(f=U/4\). The root is \(\sqrt{4t^2+2tU}=\sqrt{0.64+0.56}=1.095\) eV.

Now set \(v=0.2\) eV, keeping \(t\) and \(U\) fixed:

| Quantity | S1 | S2 |
|---|---:|---:|
| Exact excitation (eV) | 1.193 | 1.806 |
| Strength \(A_k\) (eV) | 2.828 | 0.102 |
| Weight of \(gu\) | 0.946 | 0.054 |
| Weight of \(u^2\) | 0.052 | 0.908 |

The weights refer to the exact KS orbitals. S2 now carries 3.5% of the total strength, so the exact response has two poles. The adiabatic one has a single root,

\[
\omega_{\rm ad}=\sqrt{\frac{3.1843}{2.0168}}=1.2565\ \text{eV},
\]

which is 0.063 eV above S1. No root stands for S2.

Propagation in time confirms the count. The dimer received weak kicks of either sign, and half the difference of the two density signals was followed for 26 fs. With the exact adiabatic potential, one sine at \(\omega_{\rm ad}\) reproduced the signal to \(4\times10^{-5}\) of its amplitude. For the exact dynamics, the two sines of equation (2) left an error of \(2\times10^{-6}\) of the largest signal; omitting S2 left 0.023.

## The general statement

Consider a closed-shell KS determinant with \(N_o\ge1\) doubly occupied and \(N_v\ge1\) empty orbitals. **With a frequency-independent kernel, linear response has at most \(N_oN_v\) positive singlet roots, counted with multiplicity. The full singlet space of the same orbitals contains at least \(N_oN_v+1\) excited states.**

*Proof of the upper bound.* A singlet response changes both spins equally. To first order, an occupied orbital becomes \(\phi_i+\sum_ax_{ai}\phi_a\), with \(a\) running over empty orbitals. Mixing occupied orbitals among themselves changes at most the phase of the determinant, so it adds no variables. The free motion obeys

\[
i\dot x_{ai}=(\varepsilon_a-\varepsilon_i)x_{ai}+\delta h_{ai}.
\]

In the adiabatic approximation \(\delta h\) depends linearly on the present \(x\) and \(x^*\). Collect the orbital energy differences in a diagonal matrix \(\Delta\) and write \(\delta h=Kx+Lx^*\) with constant matrices. Insert \(x=Xe^{-i\omega t}+Y^*e^{i\omega t}\), with real \(\omega\), and compare the two exponentials:

\[
\omega X=(\Delta+K)X+LY,\qquad -\omega Y=(\Delta+K^*)Y+L^*X .
\]

This is a linear eigenvalue problem of dimension \(2N_oN_v\). Complex conjugation shows that a solution \((X,Y)\) at \(\omega\) implies \((Y^*,X^*)\) at \(-\omega\). At most half the roots can therefore be positive.

*Proof of the lower bound.* The reference, the \(N_oN_v\) singlet single excitations, and one configuration in which both electrons of an occupied orbital move to an empty one are mutually orthogonal singlets. The space thus has at least \(N_oN_v+2\) singlets, one of which is the ground state if that is a singlet. \(\square\)

The complete number follows from spin counting. Every multiplet with \(S\ge1\) contributes one state to \(S_z=0\) and one to \(S_z=1\). For \(N\) electrons in \(M\) orbitals, subtraction leaves

\[
\binom{M}{N/2}^2-\binom{M}{N/2+1}\binom{M}{N/2-1}
\]

singlets. The dimer has \(4-1=3\).

## What restores the state

The proof fails if the kernel depends on frequency, because \(K\) and \(L\) then change with \(\omega\). In the biased dimer, (3) gives the exact kernel as \(f=1/\chi_s-1/\chi\), with \(\chi_s=A_s/(\omega^2-\omega_s^2)\). Adding the two terms of (2) shows that \(\chi\) vanishes at

\[
\Omega^2=\frac{A_1\omega_2^2+A_2\omega_1^2}{A_1+A_2},
\]

which lies between \(\omega_1^2\) and \(\omega_2^2\). Polynomial division then gives

\[
\frac1\chi=\frac{1}{A_1+A_2}\left[\omega^2-(\omega_1^2+\omega_2^2-\Omega^2)-\frac{R}{\omega^2-\Omega^2}\right],
\]

where \(R=(\Omega^2-\omega_1^2)(\omega_2^2-\Omega^2)\). The kernel therefore has a pole at \(\Omega\), here 1.788 eV. With this kernel the root condition is \(1/\chi=0\), and both exact excitations return.

Another way is to change the reference. Start from the triplet with spin-up electrons in \(g\) and \(u\), and flip one spin. Moving the flipped electron from \(u\) to \(g\) gives \(g^2\); moving it from \(g\) to \(u\) gives \(u^2\). Flips within each orbital supply the two open-shell determinants, whose singlet combination is \(gu\). All three singlets are now in the space. This settles their number, not the accuracy of an approximate spin-flip kernel.

## Back to the vacancy

The dimer is a schematic of one silicon pair. The bias reflects the inequivalence of axial and basal neighbours in 4H-SiC, but its size is a model choice. With a rough host gap of 3.2 eV and the pair's charge levels centred at mid-gap, ionization of the pair costs 2.07 eV. S2, at 1.81 eV, lies below this threshold. Mid-gap centring is the most favourable choice, however: shifting the charge levels together by more than about 0.26 eV, up or down, would put S2 above the threshold. The measured levels usually assigned to this vacancy lie roughly 0.6 and 1.55 eV below the conduction band. Centring the model between them, about 2.1 eV above the valence band, lowers its threshold to about 1.55 eV, below S2. Those levels also show negative-\(U\) ordering caused by lattice relaxation, which this static model does not contain.

Some neglected effects shift the energies of the pair without changing the count. An exchange integral of 0.03 eV between the two site orbitals, which brings both spin exchange and pair hopping, moves S1 and S2 by \(-0.055\) and \(-0.004\) eV; the spin exchange alone gives \(-0.019\) and \(-0.013\) eV. A 10% smaller hopping, standing for lattice relaxation, moves them by \(-0.08\) and \(-0.14\) eV. An intersite repulsion \(V\) raises only \(|C\rangle\), so it replaces \(U\) by \(U-V\) in the singlet excitations. This effect need not be small: point charges 3 Å apart, screened by a dielectric constant of 9.7, give \(V\approx0.49\) eV, which moves S1 and S2 by \(-0.28\) and \(-0.14\) eV. At 300 K the triplet-to-ground population ratio is about \(3\times10^{-9}\).

The serious omission is the other silicon pair. A hopping of 0.1 eV on each of the four links between the pairs gives the product of S2 on one pair and the ground state on the other an energy spread (standard deviation) of 0.27 eV. The largest share of that product in any single four-site eigenstate is about 57%. The highest occupied mean-field orbital then has about half its weight on each pair, so it is not the bond of one pair. The pair energies are therefore not predictions for the vacancy. The shortage of roots survives: the four-site model has 11 excited singlets below 2.07 eV, and 9 below its own lower threshold of 1.88 eV at the same site energy, while an adiabatic calculation from its closed-shell reference can supply at most \(2\times2=4\). This count holds within the four dangling-bond orbitals; once host band orbitals are included, \(N_oN_v\) is large and no longer limits the number of roots inside the gap.

## Computed results

```
inputs: t = 0.4 eV, U = 0.7 eV, v = 0.2 eV
singlets in dimer: 3; KS single excitations: 1
-- symmetric dimer, v = 0
c = 0.8732 eV
triplet excitation = 0.5232 eV
exact S1, S2 = 1.2232, 1.7464 eV
KS gap = 0.8000 eV
exact-adiabatic root = 1.2780 eV
mean-field-kernel root = 1.0954 eV
S2 response strength = 1.0e-31 eV
-- biased dimer
D = -0.1979; KS bias = 0.0795 eV
KS gap = 0.8039 eV; A_KS = 3.1843 eV
triplet excitation = 0.5331 eV
exact S1, S2 = 1.1934, 1.8058 eV
strengths A1, A2 = 2.8280, 0.1016 eV
S2 share of total strength = 3.47 %
static chi = -2.0168 1/eV
exact adiabatic kernel = 0.2929 eV
exact-adiabatic root = 1.2565 eV
root minus exact S1 = 0.0631 eV
S0 weights: g^2 0.9604, gu 0.0001, u^2 0.0396
S1 weights: g^2 0.0015, gu 0.9463, u^2 0.0522
S2 weights: g^2 0.0381, gu 0.0537, u^2 0.9083
pole of exact kernel at 1.7880 eV
kernel residue parameter R = 0.1129 eV^4
roots with exact kernel = 1.1934, 1.8058 eV
singlets reached by spin flip = 3
propagation time = 26.3 fs
adiabatic signal, one-sine relative error = 3.7e-05
exact signal, two-sine relative error = 2.4e-06
exact signal, error without S2 = 0.023
-- neglected effects
host gap = 3.2 eV; level centre = 1.6 eV above VB
ionization threshold = 2.0707 eV
exchange 0.03 eV shifts S1, S2 by -0.0546, -0.0039 eV
10% smaller t shifts S1, S2 by -0.0805, -0.1374 eV
kT at 300 K = 0.0259 eV
triplet/ground population ratio = 3.3e-09
hopping to second pair = 0.1 eV
energy spread of pair S2 = 0.2653 eV
largest share of pair S2 in one eigenstate = 0.573
four-site singlets = 20; KS singles = 4
four-site excited singlets below threshold = 11
```
